# Lattice contraction of silicon by substitutional carbon from Vegard's rule: test program

```python
"""Contraction of silicon by substitutional carbon, from Vegard's rule.

Result under test:  (a - a_si)/a_si = -beta * N_C  for dilute carbon, with
    beta = a_si**2 * (a_si - a_c) / 8   (about 6.9e-24 cm^3)
a_si, a_c : cubic cell edges of silicon and diamond (8 atoms per cell)
N_C       : substitutional carbon atoms per volume;  x : carbon site fraction
A Keating spring model, relaxed atom by atom, tests when the linear rule
holds and sizes its error. Lengths are in cm unless a name says otherwise.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, least_squares

NM = 1e-7  # one nanometre in cm
a_si = const.value("lattice parameter of silicon") * 100.0
a_c = 0.3567 * NM      # diamond, rounded input
a_sic = 0.436 * NM     # cubic silicon carbide, rounded input

# ---------- Vegard coefficient ----------
n_si = 8 / a_si**3
mismatch = 1 - a_c / a_si
beta = a_si**2 * (a_si - a_c) / 8

# Site density from an independent route: mass density / atomic mass
density_g_cm3, molar_mass = 2.33, 28.0855
n_from_mass = density_g_cm3 / (molar_mass * const.atomic_mass * 1000)
assert abs(n_from_mass / n_si - 1) < 5e-3  # density is given to 3 digits


def edge(x):
    return a_si + x * (a_c - a_si)


def concentration(x):
    return 8 * x / edge(x)**3


# Slope of the relative edge against the true concentration, by differences
h = 1e-5
slope = ((edge(h) - edge(-h)) / a_si) / (concentration(h) - concentration(-h))
assert abs(-slope / beta - 1) < 1e-6
assert abs(beta / 6.9e-24 - 1) < 0.01

# ---------- Keating spring model: 64 atoms, one of them carbon ----------
# Sites are integer triples in units of a_si/4, periodic with period 8.
BONDS = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
FCC = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
sites_a = [tuple(4 * np.array(c) + np.array(f))
           for c in itertools.product(range(2), repeat=3) for f in FCC]
index = {tuple(int(k) for k in s): m for m, s in enumerate(sites_a)}
first, second, vectors = [], [], []
for m, s in enumerate(sites_a):
    for b in BONDS:
        t = tuple(int(k) % 8 for k in np.array(s) + np.array(b))
        index.setdefault(t, len(index))
        first.append(m)
        second.append(index[t])
        vectors.append(np.array(b) / 4)
first, second, vectors = map(np.array, (first, second, vectors))
n_atoms = len(index)
assert n_atoms == 64
pairs = []
for atom in range(n_atoms):
    own = np.flatnonzero((first == atom) | (second == atom))
    assert len(own) == 4
    pairs += list(itertools.combinations(own, 2))
p1, p2 = np.array(pairs).T
has_carbon = first == 0     # atom 0 is the carbon atom
d_si = np.sqrt(3) / 4       # Si-Si bond in units of a_si


def relaxed_strain(d_sic, stretch_ratio, bend_sic, bend_si):
    """Stress-free relative change of cell edge; atom 0 is held in place.

    Stiffnesses are relative to the Si-Si bond-stretching constant.
    """
    rest = np.where(has_carbon, d_sic, d_si)
    stretch = np.where(has_carbon, stretch_ratio, 1.0)
    bend = np.where(has_carbon, bend_sic, bend_si)
    w_bond = np.sqrt(3 * stretch / 8) / rest
    rest_product = rest[p1] * rest[p2]
    w_angle = np.sqrt(3 * np.sqrt(bend[p1] * bend[p2]) / (8 * rest_product))

    def residual(p):
        u = np.vstack([np.zeros(3), p[:-1].reshape(-1, 3)])
        v = (1 + p[-1]) * (vectors + u[second] - u[first])
        length2 = np.sum(v * v, axis=1)
        dots = np.sum(v[p1] * v[p2], axis=1)
        return np.concatenate([w_bond * (length2 - rest**2),
                               w_angle * (dots + rest_product / 3)])

    def jacobian(p):
        # residuals are quadratic in each variable: central step is exact
        step = 1e-3
        cols = []
        for k in range(len(p)):
            q = np.zeros(len(p))
            q[k] = step
            cols.append((residual(p + q) - residual(p - q)) / (2 * step))
        return np.array(cols).T

    fit = least_squares(residual, np.zeros(3 * (n_atoms - 1) + 1),
                        jac=jacobian, method="trf", ftol=1e-13,
                        xtol=1e-10, gtol=1e-12, max_nfev=100)
    assert fit.status > 0
    return fit.x[-1]


# Rough spring constants in N/m
stretch_si, bend_si_nm, stretch_sc, bend_sc_nm = 48.0, 14.0, 88.0, 47.0
soft = bend_si_nm / stretch_si
stiff_stretch, stiff_bend = stretch_sc / stretch_si, bend_sc_nm / stretch_si
vegard_strain = -mismatch / n_atoms
small = 0.01                # fraction of the real size misfit
d_small = d_si * (1 - small * mismatch / 2)
d_mean = d_si * (1 - mismatch / 2)
d_real = d_si * a_sic / a_si
ratio_small = relaxed_strain(d_small, 1.0, soft, soft) / (
    small * vegard_strain)
ratio_small_stiff = relaxed_strain(d_small, stiff_stretch, stiff_bend,
                                   soft) / (small * vegard_strain)
ratio_full = relaxed_strain(d_mean, 1.0, soft, soft) / vegard_strain
ratio_real = relaxed_strain(d_real, stiff_stretch, stiff_bend,
                            soft) / vegard_strain
# Second-order terms are of relative size 'small', hence 1 percent
assert abs(ratio_small - 1) < 0.01
assert ratio_small_stiff > 1.05    # unequal stiffness breaks the rule
assert 0.6 < ratio_full < 1.6      # full misfit keeps the order of size
assert ratio_real > ratio_full     # shorter, stiffer bonds contract more

# ---------- other interpolations ----------
curve = np.polyfit([0, 0.5, 1], [1, a_sic / a_si, a_c / a_si], 2)
beta_curve = -curve[1] / n_si
omega_si, omega_c = a_si**3 / 8, a_c**3 / 8
beta_volume = (omega_si - omega_c) / 3


def edge_from_volume(x):
    return (8 * (omega_si + x * (omega_c - omega_si)))**(1 / 3)


slope_v = (edge_from_volume(h) - edge_from_volume(-h)) / (2 * h * a_si)
assert abs(-slope_v / n_si / beta_volume - 1) < 1e-6
assert beta_volume < beta < beta_curve

# ---------- worked example: cast multicrystalline silicon ----------
n_c, n_o, n_b = 3e17, 1e17, 1e16   # cm^-3, rough typical values
beta_o = 4e-24                     # cm^3, rough expansion per oxygen
expansion = 2.6e-6                 # 1/K, rough
strain = -beta * n_c
x_exact = brentq(lambda x: concentration(x) / n_c - 1, 0, 1e-3, xtol=1e-18)
strain_exact = -x_exact * mismatch
error_example = strain / strain_exact - 1
assert abs(error_example) < 1e-4
volume_exact = (1 + strain_exact)**3 - 1
assert abs(volume_exact / (3 * strain) - 1) < 1e-4
error_alloy = beta * concentration(0.01) / (0.01 * mismatch) - 1
assert abs(error_alloy / (3 * 0.01 * mismatch) - 1) < 0.05
strain_o = beta_o * n_o
strain_b = -beta * n_b

print(f"silicon cell edge: {a_si / NM:.5f} nm")
print(f"diamond cell edge (rounded input): {a_c / NM:.4f} nm")
print(f"cubic SiC cell edge (rounded input): {a_sic / NM:.3f} nm")
print(f"ratio a_C/a_Si: {a_c / a_si:.4f}")
print(f"relative mismatch 1 - a_C/a_Si: {mismatch:.4f}")
print(f"silicon site density 8/a^3: {n_si:.3e} cm^-3")
print(f"mass density used in check (rounded): {density_g_cm3:.2f} g/cm^3")
print(f"site density from mass density: {n_from_mass:.3e} cm^-3")
print(f"Vegard coefficient beta: {beta:.3e} cm^3")
print(f"beta from numerical slope: {-slope:.3e} cm^3")
print(f"volume coefficient 3*beta: {3 * beta:.3e} cm^3")
print(f"volume per Si atom: {omega_si:.3e} cm^3")
print(f"volume per C atom in diamond: {omega_c:.3e} cm^3")
print(f"beta if atomic volume is interpolated: {beta_volume:.2e} cm^3")
print(f"  relative to Vegard: {beta_volume / beta:.2f}")
print(f"beta from parabola through SiC: {beta_curve:.2e} cm^3")
print(f"  relative to Vegard: {beta_curve / beta:.2f}")
print("-- spring model, 64 atoms, strain relative to Vegard --")
print(f"Si-Si stretch, bend constants: {stretch_si:.0f}, "
      f"{bend_si_nm:.0f} N/m (rough)")
print(f"Si-C stretch, bend constants: {stretch_sc:.0f}, "
      f"{bend_sc_nm:.0f} N/m (rough)")
print(f"fraction of real misfit in small-misfit runs: {small:.2f}")
print(f"small misfit, equal stiffness: {ratio_small:.4f}")
print(f"small misfit, stiffer Si-C bonds: {ratio_small_stiff:.3f}")
print(f"full misfit, equal stiffness, mean bond: {ratio_full:.2f}")
print(f"full misfit, stiffer Si-C bonds of SiC length: {ratio_real:.2f}")
print(f"  corresponding coefficient: {ratio_real * beta:.1e} cm^3")
print("-- example: cast multicrystalline silicon --")
print(f"carbon concentration (rough typical): {n_c:.1e} cm^-3")
print(f"carbon site fraction: {n_c / n_si:.2e}")
print(f"relative change of cell edge: {strain:.3e}")
print(f"change of cell edge: {strain * a_si / NM:.2e} nm")
print(f"relative change of volume: {3 * strain:.2e}")
print(f"carbon for a contraction of 1e-6: {1e-6 / beta:.2e} cm^-3")
print(f"oxygen concentration (rough typical): {n_o:.1e} cm^-3")
print(f"oxygen expansion coefficient (rough): {beta_o:.0e} cm^3")
print(f"strain from oxygen: {strain_o:+.1e}")
print(f"  share of carbon strain: {100 * strain_o / abs(strain):.0f} %")
print(f"boron concentration (rough typical): {n_b:.1e} cm^-3")
print(f"strain from boron at carbon's coefficient: {strain_b:.1e}")
print(f"  share of carbon strain: {100 * strain_b / strain:.1f} %")
print(f"thermal expansion coefficient (rough): {expansion:.1e} 1/K")
print(f"cooling with equal contraction: {abs(strain) / expansion:.2f} K")
print(f"linearization error, example: {100 * error_example:.1e} %")
print(f"linearization error, 1 % carbon: {100 * error_alloy:.2f} %")
print("verified")
```

Output:

```
silicon cell edge: 0.54310 nm
diamond cell edge (rounded input): 0.3567 nm
cubic SiC cell edge (rounded input): 0.436 nm
ratio a_C/a_Si: 0.6568
relative mismatch 1 - a_C/a_Si: 0.3432
silicon site density 8/a^3: 4.994e+22 cm^-3
mass density used in check (rounded): 2.33 g/cm^3
site density from mass density: 4.996e+22 cm^-3
Vegard coefficient beta: 6.873e-24 cm^3
beta from numerical slope: 6.873e-24 cm^3
volume coefficient 3*beta: 2.062e-23 cm^3
volume per Si atom: 2.002e-23 cm^3
volume per C atom in diamond: 5.673e-24 cm^3
beta if atomic volume is interpolated: 4.78e-24 cm^3
  relative to Vegard: 0.70
beta from parabola through SiC: 8.92e-24 cm^3
  relative to Vegard: 1.30
-- spring model, 64 atoms, strain relative to Vegard --
Si-Si stretch, bend constants: 48, 14 N/m (rough)
Si-C stretch, bend constants: 88, 47 N/m (rough)
fraction of real misfit in small-misfit runs: 0.01
small misfit, equal stiffness: 1.0014
small misfit, stiffer Si-C bonds: 1.262
full misfit, equal stiffness, mean bond: 1.15
full misfit, stiffer Si-C bonds of SiC length: 1.69
  corresponding coefficient: 1.2e-23 cm^3
-- example: cast multicrystalline silicon --
carbon concentration (rough typical): 3.0e+17 cm^-3
carbon site fraction: 6.01e-06
relative change of cell edge: -2.062e-06
change of cell edge: -1.12e-06 nm
relative change of volume: -6.19e-06
carbon for a contraction of 1e-6: 1.46e+17 cm^-3
oxygen concentration (rough typical): 1.0e+17 cm^-3
oxygen expansion coefficient (rough): 4e-24 cm^3
strain from oxygen: +4.0e-07
  share of carbon strain: 19 %
boron concentration (rough typical): 1.0e+16 cm^-3
strain from boron at carbon's coefficient: -6.9e-08
  share of carbon strain: 3.3 %
thermal expansion coefficient (rough): 2.6e-06 1/K
cooling with equal contraction: 0.79 K
linearization error, example: 6.2e-04 %
linearization error, 1 % carbon: 1.04 %
verified
```
